# Saturation Density of Two-Dimensional Islands: Two Derivations of the Scaling Law: test program

```python
"""Saturation density of two-dimensional islands, complete condensation.

Result under test (densities per site, coverage theta = F t, R = D/F):
  N_max = [g_i s C_i / S**(i+1)]**(1/(i+2)) * R**(-i/(i+2))
i    critical size: clusters with more than i atoms are stable
S, s capture numbers of stable islands and of small clusters
C_i  equilibrium constant, n_i = C_i n1**i; C_i is the product of the
     K_j defined by n_j = K_j n1 n_(j-1)
g_i  number fixed by coalescence and by the shrinking free area
"""
import random
import numpy as np
from scipy.constants import Boltzmann, elementary_charge
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import coo_matrix
from scipy.sparse.csgraph import connected_components
from scipy.spatial import cKDTree

S_ISLAND, S_SMALL = 10.0, 3.0


def scaled_curve(theta, i):
    """N**(i+2) divided by s C_i / (S**(i+1) R**i)."""
    rate = 2 * (i + 2)
    return (i + 2) * quad(lambda x: (1 - x)**(i + 1)
                          * np.exp(-rate * (theta - x)), 0, theta)[0]


def peak(i):
    found = minimize_scalar(lambda x: -scaled_curve(x, i),
                            bounds=(0.01, 0.6), method="bounded",
                            options={"xatol": 1e-8})
    return found.x, -found.fun


def formula_density(ratio, i, c_i, g):
    return (g * S_SMALL * c_i / S_ISLAND**(i + 1))**(1 / (i + 2)) \
        * ratio**(-i / (i + 2))


def hierarchy(ratio, constants, slope=0.0):
    """Integrate monomers, dissociating clusters and total island density.

    constants = [K_2, K_3, ...] for the clusters that can dissociate.
    slope makes the island capture number grow with covered fraction.
    """
    m = len(constants) + 1

    def rhs(theta, y):
        n, islands, covered = y[:m], y[m], y[m + 1]
        flux = ratio * S_SMALL * n[0] * n
        for j, k in enumerate(constants):
            flux[j] -= ratio * S_SMALL * n[j + 1] / k
        capture = ratio * S_ISLAND * (1 + slope * covered) * n[0] * islands
        dy = np.empty(m + 2)
        dy[0] = 1 - covered - flux[0] - flux.sum() - capture
        dy[1:m] = flux[:-1] - flux[1:]
        growth = capture + covered
        dy[m] = flux[-1] - 2 * islands * growth
        dy[m + 1] = growth + (m + 1) * flux[-1]
        return dy

    sol = solve_ivp(rhs, (0, 0.5), np.zeros(m + 2), method="LSODA",
                    t_eval=np.linspace(0, 0.5, 1001),
                    rtol=1e-7, atol=1e-16)
    assert sol.success
    return sol.t, sol.y[m], sol.y[0]


def max_density(ratio, constants, slope=0.0):
    return hierarchy(ratio, constants, slope)[1].max()


def point_island_kmc(ratio, side, coverage, seed):
    """Irreversible point islands (i = 1) on a periodic square lattice."""
    rnd = random.Random(seed).random
    sites = side * side
    near = [(x * side + (y + 1) % side, x * side + (y - 1) % side,
             (x + 1) % side * side + y, (x - 1) % side * side + y)
            for x in range(side) for y in range(side)]
    empty, island = -1, -2
    occupant = [empty] * sites      # otherwise the index of the adatom
    adatoms = []

    def remove(k):
        occupant[adatoms[k]] = empty
        last = adatoms.pop()
        if k < len(adatoms):
            adatoms[k] = last
            occupant[last] = k

    deposited, islands = 0, 0
    target = int(coverage * sites)
    while deposited < target:
        count = len(adatoms)
        if rnd() * (sites + 4 * ratio * count) < sites:
            deposited += 1
            site = int(rnd() * sites)
            if occupant[site] == empty:
                occupant[site] = count
                adatoms.append(site)
                continue
        else:
            k = int(rnd() * count)
            old = adatoms[k]
            site = near[old][int(rnd() * 4)]
            if occupant[site] == empty:
                occupant[old] = empty
                occupant[site] = k
                adatoms[k] = site
                continue
            remove(k)
        if occupant[site] != island:    # two adatoms meet
            remove(occupant[site])
            occupant[site] = island
            islands += 1
    return islands / sites


# Coalescence: count connected groups of random discs at small coverage
points = np.random.default_rng(4).random((400000, 2))
number, disc_cover = len(points), 0.01
radius = np.sqrt(disc_cover / (np.pi * number))
pairs = cKDTree(points, boxsize=1.0).query_pairs(2 * radius,
                                                output_type="ndarray")
graph = coo_matrix((np.ones(len(pairs)), (pairs[:, 0], pairs[:, 1])),
                   shape=(number, number))
groups = connected_components(graph, directed=False)[0]
merge_factor = (number - groups) / (number * disc_cover)
assert abs(merge_factor - 2) < 0.1      # sampling noise is about 1 percent
print(f"Random discs: lost fraction / coverage = {merge_factor:.3f}")

# Closed condition for the coverage at the maximum, i = 1
peaks = {i: peak(i) for i in (1, 2, 3)}
root = brentq(lambda x: 1 - x + 1 / 6 - 25 / 6 * np.exp(-6 * x), 0.1, 0.5)
assert abs(root - peaks[1][0]) < 1e-5
for i, (theta_m, g) in peaks.items():
    assert abs(g - (1 - theta_m)**(i + 1) / 2) < 1e-6

# Scaling and prefactor from the explicit hierarchy
print(f"Capture numbers: islands {S_ISLAND:.0f}, small {S_SMALL:.0f}")
print("Hierarchy, K_j = 10, D/F from 1e7 to 1e9:")
r_low, r_high = 1e7, 1e9
for i in (1, 2, 3):
    ks = [10.0] * (i - 1)
    low = max_density(r_low, ks)
    theta, curve, _ = hierarchy(r_high, ks)
    high = curve.max()
    chi = np.log(low / high) / np.log(r_high / r_low)
    theta_m, g = peaks[i]
    predicted = formula_density(r_high, i, np.prod(ks), g)
    assert abs(chi - i / (i + 2)) < 0.005
    assert abs(high / predicted - 1) < 0.02
    assert abs(theta[curve.argmax()] - theta_m) < 0.01
    early = np.argmin(abs(theta - 0.05))
    early_formula = formula_density(r_high, i, np.prod(ks),
                                    scaled_curve(theta[early], i))
    assert abs(curve[early] / early_formula - 1) < 0.03
    v_low = max_density(r_low, ks, slope=4.0)
    v_high = max_density(r_high, ks, slope=4.0)
    chi_v = np.log(v_low / v_high) / np.log(r_high / r_low)
    assert abs(chi_v - i / (i + 2)) < 0.005
    assert v_high < 0.95 * high
    print(f" i={i}: exponent {chi:.4f}, i/(i+2) = {i/(i+2):.4f}")
    print(f"  theta_m = {theta_m:.4f}, g_i = {g:.4f}")
    print(f"  N_max at 1e9: {high:.4e}, formula {predicted:.4e} per site")
    print(f"  S = 10(1+4Z): exponent {chi_v:.4f}, "
          f"N_max ratio {v_high/high:.3f}")

# A dimer that is in fact stable must turn the i = 2 law into the i = 1 law
chi_stable = np.log(max_density(r_low, [1e12])
                    / max_density(r_high, [1e12])) / np.log(r_high / r_low)
assert abs(chi_stable - 1 / 3) < 0.01
print(f"Dimer made stable (K_2 = 1e12): exponent {chi_stable:.4f}")

# Simulation without rate equations; finite D/F and noise shift the exponent
kmc_low = point_island_kmc(1e5, 200, 0.1, 11)
kmc_high = point_island_kmc(1e7, 200, 0.1, 12)
chi_kmc = np.log(kmc_low / kmc_high) / np.log(100)
assert abs(chi_kmc - 1 / 3) < 0.05
print("Monte Carlo, i = 1, 200 x 200 sites, coverage 0.1:")
print(f" N = {kmc_low:.5f} at D/F=1e5, {kmc_high:.5f} at 1e7 per site")
print(f" exponent {chi_kmc:.3f}")

# Worked example: triangular lattice, nearest-neighbour bonds
barrier, bond, attempt = 0.60, 0.35, 1e13       # eV, eV, 1/s
temperature, flux_ml, spacing = 500.0, 0.01, 0.4    # K, ML/s, nm


def model(temp, flux):
    kt = Boltzmann * temp / elementary_charge
    # total hop rate h gives D = h a^2/4; site area is sqrt(3) a^2/2
    diffusion = attempt * np.exp(-barrier / kt) / (2 * np.sqrt(3))
    k2 = 3 * np.exp(bond / kt)
    k3 = 2 / 3 * np.exp(2 * bond / kt)
    return kt, diffusion, diffusion / flux, k2, k3


kt, diffusion, ratio, k2, k3 = model(temperature, flux_ml)

# Equilibrium constants from all states of a 4 x 4 periodic lattice gas
states = ((np.arange(2**16)[:, None] >> np.arange(16)) & 1)
states = states.reshape(-1, 4, 4)
atoms = states.sum(axis=(1, 2))
bonds = sum((states * np.roll(states, shift, axis=(1, 2))).sum(axis=(1, 2))
            for shift in ((1, 0), (0, 1), (1, -1)))
weights = np.exp(atoms * np.log(1e-12) + bonds * bond / kt)
weights /= weights.sum()
gas_1 = (weights * atoms).sum() / 16
gas_2 = weights[(atoms == 2) & (bonds == 1)].sum() / 16
gas_3 = weights[(atoms == 3) & (bonds == 3)].sum() / 16
assert abs(gas_2 / gas_1**2 / k2 - 1) < 1e-3
assert abs(gas_3 / (gas_1 * gas_2) / k3 - 1) < 1e-3

theta_m, g = peaks[2]
density = formula_density(ratio, 2, k2, g)
adatom = (1 - theta_m) / (ratio * S_ISLAND * density)
theta, curve, monomers = hierarchy(ratio, [k2, k3])
full_density = curve.max()
full_adatom = monomers[curve.argmax()]
assert abs(full_density / density - 1) < 0.05
assert abs(full_adatom / adatom - 1) < 0.05
assert k2 * adatom < 0.1 and k3 * adatom > 10

# Flux and temperature dependence, with trimers still able to dissociate
f_low, f_high = 0.003, 0.03
n_f = [max_density(model(temperature, f)[2], [k2, k3])
       for f in (f_low, f_high)]
chi_flux = np.log(n_f[1] / n_f[0]) / np.log(f_high / f_low)
assert abs(chi_flux - 0.5) < 0.02
t_low, t_high = 490.0, 510.0
cold, hot = model(t_low, flux_ml), model(t_high, flux_ml)
n_cold = max_density(cold[2], cold[3:])
n_hot = max_density(hot[2], hot[3:])
energy = np.log(n_cold / n_hot) / (1 / cold[0] - 1 / hot[0])
energy_formula = (2 * barrier + bond) / 4
assert abs(energy - energy_formula) < 0.02

site_area = np.sqrt(3) / 2 * spacing**2
print("Worked example, triangular lattice, i = 2:")
print(f" barrier {barrier:.2f} eV, bond {bond:.2f} eV")
print(f" attempt frequency {attempt:.1e} 1/s, spacing {spacing:.1f} nm")
print(f" T = {temperature:.0f} K, F = {flux_ml:.3f} monolayer/s")
print(f" kT = {kt:.5f} eV, site area = {site_area:.4f} nm^2")
print(f" D = {diffusion:.4e} site areas/s, D/F = {ratio:.4e}")
print(f" K_2 = C_2 = {k2:.4e}, K_3 = {k3:.4e}")
print(f" N_max formula   = {density:.4e} per site")
print(f" N_max hierarchy = {full_density:.4e} per site")
print(f" N_max formula   = {density/site_area*1e6:.1f} per um^2")
print(f" island spacing N^(-1/2) = {np.sqrt(site_area/density):.1f} nm")
print(f" n1 formula {adatom:.4e}, hierarchy {full_adatom:.4e} per site")
print(f" K_2 n1 = {k2*adatom:.4f}, K_3 n1 = {k3*adatom:.2f}")
print(f" F from {f_low} to {f_high} monolayer/s: exponent {chi_flux:.4f}")
print(f" Arrhenius energy {t_low:.0f}-{t_high:.0f} K: {energy:.4f} eV")
print(f" (2 E_d + E_b)/4 = {energy_formula:.4f} eV")
print(f" diffusion part alone, E_d/2 = {barrier/2:.4f} eV")
print("tests ok")
```

Running it gives:

```
Random discs: lost fraction / coverage = 1.968
Capture numbers: islands 10, small 3
Hierarchy, K_j = 10, D/F from 1e7 to 1e9:
 i=1: exponent 0.3325, i/(i+2) = 0.3333
  theta_m = 0.2529, g_i = 0.2791
  N_max at 1e9: 2.0284e-04, formula 2.0306e-04 per site
  S = 10(1+4Z): exponent 0.3319, N_max ratio 0.810
 i=2: exponent 0.4999, i/(i+2) = 0.5000
  theta_m = 0.1849, g_i = 0.2708
  N_max at 1e9: 9.4940e-06, formula 9.4936e-06 per site
  S = 10(1+4Z): exponent 0.5001, N_max ratio 0.843
 i=3: exponent 0.6006, i/(i+2) = 0.6000
  theta_m = 0.1458, g_i = 0.2662
  N_max at 1e9: 1.5166e-06, formula 1.5151e-06 per site
  S = 10(1+4Z): exponent 0.6026, N_max ratio 0.869
Dimer made stable (K_2 = 1e12): exponent 0.3328
Monte Carlo, i = 1, 200 x 200 sites, coverage 0.1:
 N = 0.00992 at D/F=1e5, 0.00267 at 1e7 per site
 exponent 0.285
Worked example, triangular lattice, i = 2:
 barrier 0.60 eV, bond 0.35 eV
 attempt frequency 1.0e+13 1/s, spacing 0.4 nm
 T = 500 K, F = 0.010 monolayer/s
 kT = 0.04309 eV, site area = 0.1386 nm^2
 D = 2.5863e+06 site areas/s, D/F = 2.5863e+08
 K_2 = C_2 = 1.0115e+04, K_3 = 7.5788e+06
 N_max formula   = 1.0528e-04 per site
 N_max hierarchy = 1.0333e-04 per site
 N_max formula   = 759.8 per um^2
 island spacing N^(-1/2) = 36.3 nm
 n1 formula 2.9936e-06, hierarchy 3.0447e-06 per site
 K_2 n1 = 0.0303, K_3 n1 = 22.69
 F from 0.003 to 0.03 monolayer/s: exponent 0.4998
 Arrhenius energy 490-510 K: 0.3902 eV
 (2 E_d + E_b)/4 = 0.3875 eV
 diffusion part alone, E_d/2 = 0.3000 eV
tests ok
```
